# Separating interface and volume oxide charge with three flat-band voltages

## The problem

Three metal–oxide–semiconductor capacitors have the same gate metal, the same aluminium-oxide insulator and the same n-type InP substrate. They differ in oxide thickness $t$. Their flat-band voltages, measured as gate voltage relative to the semiconductor, are

| $t$ (nm) | $V_{FB}$ (V) |
|---|---|
| 6 | 0.18 |
| 12 | 0.02 |
| 20 | 0.15 |

The oxide has relative permittivity 9.0, so $\varepsilon=7.969\times10^{-13}$ F/cm. It carries a sheet charge $Q_i$ (charge per area) at the interface with the semiconductor and a uniform charge density $\rho$ (charge per volume) throughout its thickness. Both are signed, and both are the same in all three samples, as is the work-function difference. Find $Q_i$, $\rho$ and the work-function offset $\phi_{ms}$.

The readings are synthetic. They come from a numerical solution of Poisson's equation in oxide and semiconductor, with chosen charges, rounded to 0.01 V. The chosen values are given after the solution, so that the answer can be judged against them.

## A tempting solution

Charge $Q$ in the oxide must be balanced by charge on the gate. The oxide capacitance per area is $C_{ox}=\varepsilon/t$, so the voltage shift is $-Q/C_{ox}$ and

$$V_{FB}=\phi_{ms}-\frac{Q}{\varepsilon}\,t .$$

This is a straight line in $t$, and two samples fix it. From the two thinner oxides the slope is

$$m_{12}=\frac{0.02-0.18}{12-6}=-0.02667\ \text{V/nm}=-2.667\times10^{5}\ \text{V/cm}.$$

Hence $Q=-\varepsilon m_{12}=2.13\times10^{-7}$ C/cm². Division by the elementary charge $q=1.602\times10^{-19}$ C gives $+1.33\times10^{12}$ charges per cm². The intercept is $0.18+6\times0.02667=0.34$ V.

The third sample contradicts this. The line predicts $0.34-20\times0.02667=-0.19$ V at 20 nm, whereas the reading is $+0.15$ V. If the line is drawn through the two thicker oxides instead, its slope is

$$m_{23}=\frac{0.15-0.02}{20-12}=+0.01625\ \text{V/nm},$$

which gives $-8.1\times10^{11}$ charges per cm². The two pairs disagree even on the sign of the charge. Rounding cannot be the cause: an error of 0.005 V in each reading changes $m_{12}$ by at most $0.01/6=0.0017$ V/nm and $m_{23}$ by at most $0.01/8=0.0013$ V/nm.

## Where the fault lies

The relation $-Q/C_{ox}$ holds for charge located at the semiconductor interface, where the whole oxide lies between the charge and the gate. Volume charge is different in two ways. Its total amount per area, $\rho t$, grows with thickness, and it lies nearer to the gate than the interface charge does.

Replacing $Q$ by $Q_i+\rho t$ in the formula above repairs the first point and not the second. It would produce a quadratic term twice as large as the true one, and so a value of $\rho$ half the correct size. The position of the charge has to be taken into account.

**The field at flat band.** Let $s$ be the distance from the semiconductor into the oxide, so that the gate is at $s=t$. Let $E$ be the field component pointing towards the gate. At flat band the semiconductor has no field and no net space charge. Gauss's law, applied to a box that begins in the semiconductor and ends at depth $s$ in the oxide, gives

$$\varepsilon E(s)=Q_i+\int_0^s\rho(s')\,ds' .$$

**The potential drop.** Let $\psi$ be the electrostatic potential relative to the semiconductor bulk. At flat band $\psi(0)=0$. Since $E=-d\psi/ds$, the potential at the gate is

$$\psi(t)=-\int_0^tE\,ds=-\frac{Q_it}{\varepsilon}-\frac1\varepsilon\int_0^t ds\int_0^s\rho(s')\,ds' .$$

The double integral covers the region $0<s'<s<t$. For fixed $s'$, the variable $s$ runs from $s'$ to $t$, an interval of length $t-s'$. Doing the $s$ integral first therefore gives

$$\int_0^t ds\int_0^s\rho(s')\,ds'=\int_0^t(t-s')\rho(s')\,ds' .$$

Each charge is weighted by its distance from the gate. Charge at the interface has the full weight $t$, and charge at the gate face has none.

**The offset.** Let $\Phi_M$ and $\Phi_S$ be the work functions of gate and semiconductor. Measured from the vacuum level beside the semiconductor, the semiconductor Fermi level is at $-\Phi_S$. The gate Fermi level is at $-\Phi_M-q\psi(t)$, because a positive potential lowers electron energies. The applied voltage is the semiconductor Fermi level minus the gate Fermi level, divided by $q$:

$$V_{FB}=\frac{\Phi_M-\Phi_S}{q}+\psi(t)=\phi_{ms}+\psi(t).$$

For uniform $\rho$ the weighted integral is $\rho t^2/2$, and

$$V_{FB}(t)=\phi_{ms}-\frac{Q_i}{\varepsilon}\,t-\frac{\rho}{2\varepsilon}\,t^2 .$$

The factor $1/2$ reflects the mean distance $t/2$ of the volume charge from the gate.

## The solution

Write $V_{FB}=a+bt+ct^2$ with

$$a=\phi_{ms},\qquad b=-\frac{Q_i}{\varepsilon},\qquad c=-\frac{\rho}{2\varepsilon}.$$

Subtracting two readings removes the common offset $a$. Since $t_2^2-t_1^2=(t_2-t_1)(t_2+t_1)$, the pair slopes are

$$m_{12}=b+c(t_1+t_2),\qquad m_{23}=b+c(t_2+t_3).$$

Subtracting these removes $b$ and leaves $m_{23}-m_{12}=c(t_3-t_1)$. Therefore

$$c=\frac{m_{23}-m_{12}}{t_3-t_1},\qquad b=m_{12}-c(t_1+t_2),\qquad a=V_1-bt_1-ct_1^2 .$$

All divisors are nonzero when the three thicknesses are distinct, so the solution is unique. With the readings,

$$c=\frac{0.01625+0.02667}{14}=0.003065\ \text{V/nm}^2,$$

$$b=-0.02667-18\times0.003065=-0.0818\ \text{V/nm},$$

$$a=0.18+6\times0.0818-36\times0.003065=0.56\ \text{V}.$$

To obtain the charges, convert to centimetres: $b=-8.18\times10^5$ V/cm and $c=3.065\times10^{11}$ V/cm². Then

$$Q_i=-\varepsilon b=0.65\ \mu\text{C/cm}^2,\qquad N_i=\frac{Q_i}{q}=4.1\times10^{12}\ \text{cm}^{-2},$$

$$\rho=-2\varepsilon c=-0.49\ \text{C/cm}^3,\qquad N_b=\frac{\rho}{q}=-3.0\times10^{18}\ \text{cm}^{-3}.$$

The interface charge is positive and the volume charge negative.

The chosen values were $N_i=4.00\times10^{12}$ cm⁻², $N_b=-3.00\times10^{18}$ cm⁻³ and $\phi_{ms}=0.555$ V. Kept to more digits, the charges extracted from the rounded readings exceed them in magnitude by about 2%, relative to the chosen values, and the offset is 6 mV too high.

The numerical solution tests the quadratic law as well. Flat band was located there by varying the gate voltage until the surface potential vanished, without use of the law. This gave 0.1811, 0.0243 and 0.1530 V. The formula with the chosen charges agrees to within the test tolerance, which is below 3 µV.

## What the straight line measured

The pair slope shows what the tempting solution obtained:

$$-\varepsilon m_{12}=Q_i+\rho\,\frac{t_1+t_2}{2}.$$

This is the total oxide charge per area in a sample of the mean thickness. For the chosen charges, the thin pair has mean thickness 9 nm and gives $(4.0-2.7)\times10^{12}=1.3\times10^{12}$ cm⁻². The thick pair has mean thickness 16 nm and gives $(4.0-4.8)\times10^{12}=-0.8\times10^{12}$ cm⁻². The sign changes because the accumulated negative volume charge overtakes the positive sheet.

The same balance explains the minimum in the readings. The derivative is

$$\frac{dV_{FB}}{dt}=-\frac{Q_i+\rho t}{\varepsilon},$$

which vanishes at $t^*=-Q_i/\rho=13.3$ nm for the chosen charges. The oxide is neutral as a whole at that thickness, yet its flat-band voltage is not $\phi_{ms}$. Inserting $\rho=-Q_i/t^*$ in the quadratic law gives a shift

$$-\frac{Q_it^*}{\varepsilon}+\frac{Q_it^*}{2\varepsilon}=-\frac{Q_it^*}{2\varepsilon}\approx-0.54\ \text{V}.$$

The positive charge is farther from the gate than the negative charge and has the greater effect. Conversely, the shift vanishes at $t=2t^*=26.7$ nm, where the oxide has a net negative charge. A single flat-band voltage equal to $\phi_{ms}$ is therefore no evidence of an uncharged oxide.

Two limits check the formulas. If $\rho=0$, then $m_{12}=m_{23}$, so $c=0$ and the straight line is correct. If $Q_i=0$, then $b=0$ and $V_{FB}$ is a straight line when plotted against $t^2$.

## How accurate is the separation?

The coefficient $c$ comes from a difference of slopes and is sensitive to small errors. Collecting the factor of each reading in the formula for $c$ gives

$$c=\frac{V_1}{(t_2-t_1)(t_3-t_1)}-\frac{V_2}{(t_2-t_1)(t_3-t_2)}+\frac{V_3}{(t_3-t_1)(t_3-t_2)} .$$

The denominators are 84, 48 and 112 nm². Rounding changes each reading by at most 5 mV. In the worst case the three contributions add:

$$|\delta c|\le5\left(\frac1{84}+\frac1{48}+\frac1{112}\right)=0.21\ \text{mV/nm}^2 .$$

This corresponds to $2.1\times10^{17}$ cm⁻³ in $N_b$, or 7% of its chosen magnitude. The bounds for the other two unknowns are $2.7\times10^{11}$ cm⁻² in $N_i$, also 7%, and 30 mV in $\phi_{ms}$. The errors actually found are well inside these bounds.

For equally spaced thicknesses with spacing $d$, the denominators are $2d^2$, $d^2$ and $2d^2$, so a reading error $\delta V$ gives $|\delta c|\le2\,\delta V/d^2$. Halving the spacing makes this bound four times larger.

Thickness errors matter as much here. An error $\delta t$ acts roughly like a voltage error $(dV_{FB}/dt)\,\delta t$. At 6 nm the fitted slope is $b+2ct=-0.045$ V/nm, so 0.2 nm is equivalent to 9 mV. With errors of $\pm0.2$ nm in every sample, the worst of the eight sign combinations changes $N_i$ by $3.0\times10^{11}$ cm⁻², $N_b$ by $2.3\times10^{17}$ cm⁻³ and $\phi_{ms}$ by 37 mV. For fixed readings, an error in $\varepsilon$ common to all samples changes both charges in proportion and leaves $\phi_{ms}$ alone. These estimates treat the readings as given. If flat band is read at a capacitance mark computed from $t$ and $\varepsilon$, as described below, the readings move too: by 3 to 5 mV for 0.2 nm, and by about 4, 11 and 25 mV for a 5% error in $\varepsilon$.

## If the volume charge is not uniform

Three readings can always be fitted by three coefficients, so a perfect fit says nothing about uniformity. Suppose that $\rho(s)$ is the same function of distance from the semiconductor in every sample, as it would be if one oxide were etched back without changing the charge that remains. Then

$$V_{FB}'(t)=-\frac1\varepsilon\left[Q_i+\int_0^t\rho\,ds\right],\qquad V_{FB}''(t)=-\frac{\rho(t)}{\varepsilon}.$$

Each pair slope is the average of $V_{FB}'$ over its interval. Expressing $V_{FB}'$ through its value at $t_2$ and the integral of $V_{FB}''$, and exchanging the order of integration as before, gives

$$m_{23}=V_{FB}'(t_2)+\int_{t_2}^{t_3}\frac{t_3-s}{t_3-t_2}V_{FB}''(s)\,ds,$$

$$m_{12}=V_{FB}'(t_2)-\int_{t_1}^{t_2}\frac{s-t_1}{t_2-t_1}V_{FB}''(s)\,ds .$$

Let $\Lambda(s)$ be the triangle that rises linearly from 0 at $t_1$ to 1 at $t_2$ and falls to 0 at $t_3$. Subtraction gives $m_{23}-m_{12}=\int\Lambda V_{FB}''\,ds$, and the extracted density is

$$\rho_{\rm ext}=-2\varepsilon c=\frac{2}{t_3-t_1}\int_{t_1}^{t_3}\Lambda(s)\rho(s)\,ds .$$

The triangle has area $(t_3-t_1)/2$, so this is a weighted average of $\rho$ between the thinnest and thickest oxide. Charge at $s<t_1$ does not enter it. Such charge contributes $-(t/\varepsilon)\int\rho\,ds+(1/\varepsilon)\int s\rho\,ds$ to $V_{FB}$. The first term looks like interface charge and the second like a change in $\phi_{ms}$.

As an example, keep $N_i=4.00\times10^{12}$ cm⁻² and let the volume density be $-3.0\times10^{18}\,e^{-s/(8\,\text{nm})}$ cm⁻³. The same three thicknesses then yield $N_b=-6.6\times10^{17}$ cm⁻³ and $N_i=3.0\times10^{12}$ cm⁻². The interface value is 25% below the true one, because part of the negative volume charge has been counted with it.

A fourth, larger thickness can reveal non-uniformity at depths beyond $t_1$. Non-uniformity confined to smaller depths leaves the parabola exact and stays hidden. In the present example the fitted parabola predicts $-0.714$ V at 30 nm, while the numerical solution gives $-0.787$ V, a difference of 73 mV. Rounding limits the test. The prediction at 30 nm combines the three readings with weights 2.14, $-5$ and 3.86, whose magnitudes add to 11. Errors of 5 mV can therefore shift the prediction by 55 mV, and the new reading adds 5 mV. The misfit exceeds this 60 mV, but not by enough to leave room for thickness errors of 0.2 nm as well.

## The part played by interface traps

Traps at the interface hold a charge that depends on the surface Fermi level. At flat band this level is fixed by doping and temperature. If these and the trap distribution are the same in all samples, the trap charge is the same too, and it is part of $Q_i$. The method does not separate it from fixed interface charge.

Traps can also disturb the reading of $V_{FB}$. For a small surface potential the semiconductor charge density is $-q^2N_d\psi/(kT)$, where $N_d$ is the donor density. Poisson's equation then gives exponential decay over the Debye length $L_D=\sqrt{\varepsilon_skT/(q^2N_d)}$, and the semiconductor capacitance is $\varepsilon_s/L_D$. In series with the oxide,

$$\frac1{C_{FB}}=\frac t\varepsilon+\frac{L_D}{\varepsilon_s}.$$

In this classical description, flat band is read where the measured capacitance equals this value. If the traps follow the measuring signal, their capacitance $C_{it}$ adds to that of the semiconductor, $C_s$. The mark is then met at a wrong surface potential $\psi^*$, given by

$$C_s(\psi^*)+C_{it}=\frac{\varepsilon_s}{L_D}.$$

The oxide term has cancelled, so $\psi^*$ is the same for every thickness. At this potential the semiconductor holds a charge $Q_s$ and the trap charge has changed by $\Delta Q_{it}$. Both lie on the semiconductor side of the oxide and act like extra interface charge. The voltage error is

$$\delta V=\psi^*-\frac{Q_s+\Delta Q_{it}}{\varepsilon}\,t .$$

It is linear in $t$. It biases $\phi_{ms}$ and $Q_i$, but not $\rho$.

For $N_d=10^{17}$ cm⁻³ and $10^{12}$ fully responding traps per cm² and eV, $\psi^*=-17.7$ mV. The bands bend towards depletion, which exposes positive donors and removes electrons from traps. The extra charge is $+1.0\times10^{11}$ cm⁻², which is 2.5% of $N_i$. The voltage errors at 6, 12 and 20 nm are $-30$, $-42$ and $-58$ mV. These exceed the rounding errors, yet the numerical readings return the same $N_b$ to within 0.01%. The error grows faster than the trap density: $2\times10^{12}$ traps per cm² and eV give $-77$, $-109$ and $-152$ mV. Once $C_{it}$ reaches $\varepsilon_s/L_D$, at $5.2\times10^{12}$ per cm² and eV here, the mark is not met at all. At a frequency too high for the traps to follow, $C_{it}$ is absent and this error disappears.

## Comparison with a real capacitor

The permittivities, electron affinity (4.4 eV), gate work function (5.0 eV) and masses are rough typical values for aluminium oxide on InP. The charges are chosen for the exercise, and the interface charge is large compared with that of a well-annealed silicon/silicon-dioxide interface.

At flat band the largest oxide field is 0.80 MV/cm. One volt beyond flat band it is at most 2.5 MV/cm in the thinnest oxide, against a rough breakdown field of 8 MV/cm. With the barrier as it is at flat band, direct tunnelling through 6 nm is estimated to be of order $10^{-14}$ A/cm² for a 2.3 eV barrier and an oxide mass of 0.2 electron masses, leaving out conduction through defects. The estimate is very sensitive to these inputs: a mass of 0.3 lowers it to about $10^{-18}$ A/cm². Carrier degeneracy moves the Fermi level by 1.6 mV, which is common to all samples. It also lowers the semiconductor capacitance at flat band by 3%, so that reading at the classical $C_{FB}$ gives voltages too high by about 4, 6 and 8 mV, an error linear in $t$. A 10 K temperature difference between samples would change $\phi_{ms}$ by about 3 mV at fixed affinity.

The semiconductor is treated classically. In real InP the oxide barrier keeps the light electrons a few nanometres away from the interface, which lowers the semiconductor capacitance near flat band. For an impenetrable barrier, Boltzmann statistics and $N_d=10^{17}$ cm⁻³ the reduction is about 20% at zero surface potential. Reading flat band at the classical $C_{FB}$ then gives voltages that are too high by roughly 40, 51 and 67 mV at 6, 12 and 20 nm. This error is again linear in $t$. It shifts $\phi_{ms}$ by about $+28$ mV and $N_i$ by about $-1.0\times10^{11}$ cm⁻², and leaves $N_b$ unchanged. The size depends on the model: Fermi–Dirac statistics raise the errors, and a finite barrier, which lets the electrons come closer to the interface, lowers them.

The method also assumes that separately made samples have equal interface charge. Suppose that the 20 nm sample alone has an extra $10^{11}$ cm⁻². Its flat-band voltage moves by $-40$ mV, and $c$ by $-40/112=-0.36$ mV/nm². The extracted $N_b$ then moves by $+3.6\times10^{17}$ cm⁻³, which is 12% of its magnitude. This exceeds the worst-case effect of rounding. The numerical output follows.

## Numbers as computed

```
Temperature 300 K; oxide, InP permittivity 9.0, 12.5
Gate work function, InP affinity: 5.0, 4.4 eV
InP electron mass 0.08 m_e; donors 1.0e+17 cm^-3
Band edge above Fermi level: 0.0449 eV
Chosen phi_ms: 0.5551 V
Chosen N_i: 4.00e+12 cm^-2
Chosen N_b: -3.00e+18 cm^-3
Thicknesses: [ 6. 12. 20.] nm
V_FB from Poisson solver: [0.1811 0.0243 0.153 ] V
V_FB readings, rounded: [0.18 0.02 0.15] V
Pair slopes m12, m23: -0.026667, 0.016250 V/nm
Quadratic coefficient c: 0.0030655 V/nm^2
Linear coefficient b: -0.081845 V/nm
Oxide permittivity eps: 7.9688e-13 F/cm
Extracted phi_ms: 0.5607 V
Extracted N_i: 4.071e+12 cm^-2
Extracted Q_i: 0.6522 uC/cm^2
Extracted N_b: -3.049e+18 cm^-3
Extracted rho: -0.4886 C/cm^3
Rounding bound, phi_ms: 30.0 mV
Rounding bound, N_i: 2.69e+11 cm^-2
Rounding bound, N_b: 2.07e+17 cm^-3
Assumed thickness error, each sample: 0.2 nm
Thickness bound, phi_ms: 36.8 mV
Thickness bound, N_i: 2.95e+11 cm^-2
Thickness bound, N_b: 2.25e+17 cm^-3
Apparent N_i, thin pair, unrounded: 1.300e+12 cm^-2
Apparent N_i, thick pair, unrounded: -8.000e+11 cm^-2
Turning thickness, chosen charges: 13.33 nm
Decaying profile: -3.0e+18 cm^-3 at s=0, length 8.0 nm
Its extracted N_b: -6.558e+17 cm^-3
Its extracted N_i: 2.988e+12 cm^-2
Its V_FB at 30 nm, fit: -0.714 V
Its V_FB at 30 nm, solver: -0.787 V
Debye length: 13.36 nm
Flat-band capacitances: [0.5101 0.3686 0.269 ] uF/cm^2
Responding trap density: 1.0e+12 cm^-2 eV^-1
Surface potential at wrong mark: -17.69 mV
V_FB errors from traps: [-29.7 -41.8 -57.8] mV
Trap bias of N_i: 9.98e+10 cm^-2
Trap bias of N_b: 0.00 percent
Largest oxide field at flat band: 0.80 MV/cm
Field bound, 1 V past flat band, 6 nm: 2.47 MV/cm
Rough breakdown field: 8 MV/cm
Tunnel barrier 2.3 eV, oxide mass 0.2 m_e (rough)
WKB exponent, 6 nm: 43.5 (no unit)
Tunnel current estimate, 6 nm: 1.9e-14 A/cm^2
Degeneracy shift of Fermi level: 1.61 mV
phi_ms change for 10 K, fixed affinity: -2.81 mV
```
